# Mean-field errors in magnetic ordering temperatures computed from exact exchange constants: a numerical check

```python
"""Classical Heisenberg model H = -J sum_<ij> s_i.s_j, simple cubic, K = J/(kB T).
Tests: mean-field Tc = 2J (variational quadrature), Bethe Tc (kernel diagonalization),
spherical Tc = 2J/W (lattice sum vs Bessel integral), high-T series (walk counting,
ring, Monte Carlo), Monte Carlo sampler (exact ring, exact identity), and the
Monte Carlo Tc ~ 1.44 J from finite-size crossings.  Hartree atomic units."""
import numpy as np, sympy as sp
from scipy import sparse
from scipy.optimize import brentq
from scipy.integrate import quad
from scipy.special import i0, i0e, spherical_in
from scipy.constants import physical_constants as pc

rng = np.random.default_rng(20240611)
f4 = np.float32
lang = lambda x: 1/np.tanh(x) - 1/x
x, w = np.polynomial.legendre.leggauss(40)

# mean field: T at which a weakly polarized trial state starts to lower f
lam = 1e-2
z1 = (w*np.exp(lam*x)).sum()/2
m1 = (w*x*np.exp(lam*x)).sum()/2/z1
c_mf = 6/3
assert abs(3*m1**2/(lam*m1 - np.log(z1)) - c_mf) < 1e-4   # O(lam^2) error

# bond kernel on the sphere (axial sector): eigenvalues must be i_l(K)
def kernel_eigs(K):
    r, q = np.sqrt(1 - x*x), np.sqrt(w/2)
    ker = np.exp(K*np.outer(x, x))*i0(K*np.outer(r, r))*np.outer(q, q)
    return np.linalg.eigvalsh(ker)[::-1]
assert np.allclose(kernel_eigs(2.0)[:5], spherical_in(np.arange(5), 2.0), atol=1e-10)
K_bethe = float(brentq(lambda K: 5*lang(K) - 1, 0.3, 1.0))
K_num = brentq(lambda K: 5*kernel_eigs(K)[1]/kernel_eigs(K)[0] - 1, 0.3, 1.0)
assert abs(K_num - K_bethe) < 1e-8
c_bethe = 1/K_bethe

# Watson integral: Bessel form against extrapolated lattice sums
W = quad(lambda t: i0e(t/3)**3, 0, 1)[0] + quad(lambda v: 2*i0e(1/(3*v*v))**3/v**3, 0, 1)[0]
def lattice_sum(L):
    c = np.cos(2*np.pi*np.arange(L)/L)
    d = (1 - (c[:, None, None] + c[None, :, None] + c[None, None, :])/3).ravel()[1:]
    return (1/d).sum()/L**3
Ls = np.array([24, 48, 96])
W_sum = np.linalg.solve(np.c_[np.ones(3), 1/Ls, 1.0/Ls**3], [lattice_sum(L) for L in Ls])[0]
assert abs(W - W_sum) < 1e-5
c_sph = 2/W

# high-temperature series from enumerated self-avoiding walks
steps = [tuple(s*(a == b) for b in range(3)) for a in range(3) for s in (1, -1)]
def saw(path, n):
    if n == 0:
        return 1
    nxt = [tuple(p + q for p, q in zip(path[-1], s)) for s in steps]
    return sum(saw(path + [y], n - 1) for y in nxt if y not in path)
walks = [saw([(0, 0, 0)], n) for n in range(4)]
k = sp.symbols('k')
u_ser = sp.series(sp.cosh(k)/sp.sinh(k) - 1/k, k, 0, 4).removeO()
chi_poly = sp.expand(sum(c*u_ser**n for n, c in enumerate(walks)))
coef = [chi_poly.coeff(k, n) for n in range(4)]
assert coef == [1, 2, sp.Rational(10, 3), sp.Rational(244, 45)]
inv = sp.series(1/sum(c*k**n for n, c in enumerate(coef)), k, 0, 3).removeO()
assert [inv.coeff(k, n) for n in range(3)] == [1, -2, sp.Rational(2, 3)]
def ring_corr(N, K):
    l = np.arange(30)
    i, di = spherical_in(l, K), spherical_in(l, K, derivative=True)
    return ((2*l + 1)*i**(N - 1)*di).sum()/((2*l + 1)*i**N).sum()
dev = [ring_corr(4, K) - lang(K) - lang(K)**3 for K in (0.05, 0.1)]
assert abs(dev[1]/dev[0]/32 - 1) < 0.05    # walk rule on a plaquette holds up to O(K^5)

def lattice(L, d):
    xyz = np.indices((L,)*d).reshape(d, -1)
    sub = [np.flatnonzero(xyz.sum(0) % 2 == p) for p in (0, 1)]
    M = L**d//2
    pos = np.empty(L**d, int)
    for s in sub:
        pos[s] = np.arange(M)
    cols = []
    for a in range(d):
        for sg in (1, -1):
            y = xyz[:, sub[0]].copy()
            y[a] = (y[a] + sg) % L
            cols.append(pos[np.ravel_multi_index(tuple(y), (L,)*d)])
    A = sparse.csr_matrix((np.ones(2*d*M, f4), (np.tile(np.arange(M), 2*d),
                          np.concatenate(cols))), shape=(M, M))
    ph = [2*np.pi*xyz[:, s]/L for s in sub]
    return A, [np.vstack([np.ones((1, M)), np.cos(p), np.sin(p)]).astype(f4) for p in ph]

def simulate(L, d, K, R, ntherm, nmeas):
    """R independent replicas; heat bath plus over-relaxation on two sublattices."""
    A, P = lattice(L, d)
    M, N = A.shape[0], L**d
    A3 = sparse.block_diag([A, A, A], format='csr', dtype=f4)
    mats = [A3, A3.T.tocsr()]
    s = [np.zeros((3, M, R), f4) for _ in (0, 1)]
    s[0][2] = 1; s[1][2] = 1
    field = lambda p: (mats[p] @ s[1 - p].reshape(3*M, R)).reshape(3, M, R)
    out = np.empty((4, nmeas, R))
    for t in range(-ntherm, nmeas):
        for p in (0, 1):
            h = field(p)
            hn = np.sqrt((h*h).sum(0) + 1e-12)
            n, a = h/hn, K*hn
            r = rng.random((M, R), dtype=f4)
            c = np.clip(1 + np.log(1 - r*(1 - np.exp(-2*a)))/a, -1, 1)
            g = rng.standard_normal((3, M, R), dtype=f4)
            g -= (g*n).sum(0)*n
            g *= np.sqrt((1 - c*c)/((g*g).sum(0) + 1e-20))
            s[p] = g + c*n
        for _ in range(max(1, L//4)):
            for p in (0, 1):
                h = field(p)
                sh, h2 = (s[p]*h).sum(0), (h*h).sum(0) + 1e-12
                s[p] = (2*sh/h2)*h - s[p]
        if t >= 0:
            F = (P[0] @ s[0] + P[1] @ s[1]).astype(float)**2
            out[0, t] = sh.sum(0, dtype=float)             # sum over all bonds
            out[1, t] = F[:, 0].sum(0)/N                   # S(0)
            out[2, t] = F[:, 1:].sum((0, 1))/(d*N)         # S(q_min)
            out[3, t] = (K*(h2 - sh*sh) - 2*sh).mean(0, dtype=float)
    return out
def mean_err(a):
    b = a.mean(0)
    return b.mean(), b.std(ddof=1)/np.sqrt(b.size)
xi_over_L = lambda S0, S1, L: np.sqrt(S0/S1 - 1)/(2*np.sin(np.pi/L)*L)

# sampler and series checks
ring, ring_e = mean_err(simulate(8, 1, 2.0, 256, 50, 300)[0]/8)
assert abs(ring - ring_corr(8, 2.0)) < 4*ring_e
chi, chi_e = mean_err(simulate(4, 3, 0.2, 256, 20, 150)[1])
chi_ser = float(sum(c*0.2**n for n, c in enumerate(coef)))
assert abs(chi - chi_ser) < 4*chi_e + 0.03     # 0.03 allows the omitted K^4, K^5 terms
assert 1/(1 - 0.4) - chi > 4*chi_e

print(f"c = kB Tc/J: mean field {c_mf:.4f}, Bethe {c_bethe:.4f}, spherical {c_sph:.4f}")
print(f"K_Bethe = {K_bethe:.4f}, Watson W = {W:.6f}, K_spherical = {W/2:.4f}")
print(f"chain: mean-field c = {2/3:.4f}, exact 0")
print(f"self-avoiding walks {walks}, all walks {[6**n for n in range(4)]}")
print(f"chi series coefficients {coef}; 1/chi = {inv}")
print(f"ring N=8, K=2: <s.s'> MC {ring:.4f}+-{ring_e:.4f}, exact {ring_corr(8, 2.0):.4f}")
print(f"chi at K=0.2: MC(L=4) {chi:.3f}+-{chi_e:.3f}, series {chi_ser:.3f}, MF {1/0.6:.3f}")

# coarse bracket of the transition
for name, K, sign in (("MF", 0.5, -1), ("Bethe", K_bethe, -1), ("spherical", float(W/2), 1)):
    res = {L: simulate(L, 3, K, 16, 30, 80).mean((1, 2)) for L in (4, 8)}
    r4, r8 = (xi_over_L(res[L][1], res[L][2], L) for L in (4, 8))
    assert sign*(r8 - r4) > 0.03
    print(f"T={1/K:.3f}J ({name}): xi/L {r4:.2f} (L=4) {r8:.2f} (L=8); rms m "
          f"{np.sqrt(res[4][1]/64):.2f} {np.sqrt(res[8][1]/512):.2f}; "
          f"<s.s'>(L=8) {res[8][0]/1536:.3f}")
m_mf = brentq(lambda m: m - lang(6*K_bethe*m), 1e-3, 1)
print(f"mean-field m at T={c_bethe:.3f}J: {m_mf:.3f}")

# production runs, reweighting, jackknife over 16 groups of replicas
K0 = 0.695
grid = np.linspace(0.670, 0.720, 51)
setup = {4: (128, 50, 250), 6: (48, 60, 400), 8: (32, 80, 420), 12: (16, 100, 800)}
curves = {}
for L, (R, nt, nm) in setup.items():
    B, S0, S1, ident = simulate(L, 3, K0, R, nt, nm)
    im, ie = mean_err(ident)
    assert abs(im) < 4.5*ie
    rows = []
    for K in grid:
        wt = np.exp((K - K0)*(B - B.mean()))
        blk = np.array([(wt*o).reshape(nm, 16, -1).sum((0, 2)) for o in (1, S0, S1, S0**2, B)])
        tot = blk.sum(1, keepdims=True)
        a = np.hstack([tot, tot - blk])
        a = a/a[0]
        rows.append([xi_over_L(a[1], a[2], L), a[3]/a[1]**2, a[4]/(3*L**3)])
    curves[L] = np.array(rows)                  # (K, observable, jackknife sample)
    c0 = curves[L][25, :, 0]
    print(f"L={L}: {R} replicas x ({nt}+{nm}) sweeps, K0={K0}: xi/L {c0[0]:.3f}, "
          f"U4 {c0[1]:.3f}, identity {im:.4f}+-{ie:.4f}")
def crossing(La, Lb, obs):
    T = []
    for D in (curves[Lb][:, obs] - curves[La][:, obs]).T:
        j = np.flatnonzero(D[:-1]*D[1:] <= 0)
        j = j[np.argmin(abs(grid[j] - K0))]
        T.append(1/(grid[j] - D[j]*(grid[j + 1] - grid[j])/(D[j + 1] - D[j])))
    return T[0], np.sqrt(15*np.var(T[1:]))
c48, e48 = crossing(4, 8, 0)
c_mc, e_mc = crossing(6, 12, 0)
c_u, e_u = crossing(6, 12, 1)
assert e_mc < 0.01
assert abs(c48 - c_mc) < 0.03                   # finite-size drift of small lattices
assert abs(c_u - c_mc) < 0.015 + 3*e_u          # second estimator, other corrections
assert abs(c_mc - 1.44) < 0.02
assert c_sph + 0.05 < c_mc < c_bethe - 0.05
print(f"xi/L crossing (4,8): kB T/J = {c48:.3f}+-{e48:.3f}")
print(f"xi/L crossing (6,12): kB Tc/J = {c_mc:.3f}+-{e_mc:.3f}, Kc = {1/c_mc:.4f}")
print(f"U4 crossing (6,12): kB T/J = {c_u:.3f}+-{e_u:.3f}; drift (4,8)->(6,12) {c_mc-c48:+.3f}")
at_c = [np.interp(1/c_mc, grid, curves[12][:, o, 0]) for o in range(3)]
print(f"at Kc, L=12: xi/L {at_c[0]:.3f}, U4 {at_c[1]:.3f}, <s.s'> {at_c[2]:.3f}")

# worked example; sublattice flip and energy difference by explicit bond sums
J = 7.0e-4
def energy(spins, Jc):
    return -Jc*sum((spins*np.roll(spins, 1, a)).sum() for a in range(3))/spins[..., 0].size
v = rng.standard_normal((4, 4, 4, 3))
v /= np.linalg.norm(v, axis=-1, keepdims=True)
eps = ((-1.0)**np.indices((4, 4, 4)).sum(0))[..., None]
assert abs(energy(v, J) - energy(eps*v, -J)) < 1e-15
up = np.zeros_like(v); up[..., 2] = 1
dE = energy(up, -J) - energy(eps*up, -J)
assert abs(dE - 6*J) < 1e-15
S = 1
qfac = np.mean(np.arange(-S, S + 1)**2)/S**2/(1/3)
assert abs(qfac - (S + 1)/S) < 1e-12
HK, HeV = pc['hartree-kelvin relationship'][0], pc['Hartree energy in eV'][0]
print(f"kB = {1/HK:.6e} Ha/K; input |J| = {J:.2e} Ha = {J*HeV*1e3:.2f} meV = {J*HK:.1f} K")
for name, c in (("mean field", c_mf), ("Bethe", c_bethe), ("Monte Carlo", c_mc), ("spherical", c_sph)):
    print(f"{name}: kB Tc = {c*J:.3e} Ha, Tc = {c*J*HK:.0f} K, error {100*(c/c_mc-1):+.1f} %")
print(f"Monte Carlo statistical error {e_mc*J*HK:.1f} K")
fit = c_mc/c_mf
print(f"refit factor {fit:.3f} ({100*(fit-1):+.1f} %), refitted |J| = {fit*J:.3e} Ha")
print(f"E_FM-E_AFM per spin: true {dE:.3e} Ha, refitted {fit*dE:.3e} Ha")
print(f"|theta|: true {2*J:.3e} Ha = {2*J*HK:.0f} K, refitted {2*fit*J:.3e} Ha = {2*fit*J*HK:.0f} K")
print(f"Tc/|theta| of the model = {c_mc/2:.3f}; mean field = 1")
print(f"quantum MF factor S=1: {qfac:.1f}; kB Tc = {qfac*2*J:.3e} Ha = {qfac*2*J*HK:.0f} K")
print("ALL CHECKS PASSED")
```

Output:

```
c = kB Tc/J: mean field 2.0000, Bethe 1.6261, spherical 1.3189
K_Bethe = 0.6150, Watson W = 1.516386, K_spherical = 0.7582
chain: mean-field c = 0.6667, exact 0
self-avoiding walks [1, 6, 30, 150], all walks [1, 6, 36, 216]
chi series coefficients [1, 2, 10/3, 244/45]; 1/chi = 2*k**2/3 - 2*k + 1
ring N=8, K=2: <s.s'> MC 0.5446+-0.0007, exact 0.5439
chi at K=0.2: MC(L=4) 1.599+-0.007, series 1.577, MF 1.667
T=2.000J (MF): xi/L 0.25 (L=4) 0.11 (L=8); rms m 0.30 0.10; <s.s'>(L=8) 0.187
T=1.626J (Bethe): xi/L 0.40 (L=4) 0.25 (L=8); rms m 0.42 0.19; <s.s'>(L=8) 0.258
T=1.319J (spherical): xi/L 0.70 (L=4) 0.87 (L=8); rms m 0.61 0.52; <s.s'>(L=8) 0.439
mean-field m at T=1.626J: 0.529
L=4: 128 replicas x (50+250) sweeps, K0=0.695: xi/L 0.559, U4 1.121, identity -0.0024+-0.0065
L=6: 48 replicas x (60+400) sweeps, K0=0.695: xi/L 0.564, U4 1.126, identity 0.0093+-0.0054
L=8: 32 replicas x (80+420) sweeps, K0=0.695: xi/L 0.572, U4 1.126, identity -0.0031+-0.0038
L=12: 16 replicas x (100+800) sweeps, K0=0.695: xi/L 0.578, U4 1.119, identity -0.0015+-0.0024
xi/L crossing (4,8): kB T/J = 1.447+-0.003
xi/L crossing (6,12): kB Tc/J = 1.444+-0.002, Kc = 0.6923
U4 crossing (6,12): kB T/J = 1.443+-0.003; drift (4,8)->(6,12) -0.003
at Kc, L=12: xi/L 0.554, U4 1.134, <s.s'> 0.340
kB = 3.166812e-06 Ha/K; input |J| = 7.00e-04 Ha = 19.05 meV = 221.0 K
mean field: kB Tc = 1.400e-03 Ha, Tc = 442 K, error +38.5 %
Bethe: kB Tc = 1.138e-03 Ha, Tc = 359 K, error +12.6 %
Monte Carlo: kB Tc = 1.011e-03 Ha, Tc = 319 K, error +0.0 %
spherical: kB Tc = 9.232e-04 Ha, Tc = 292 K, error -8.7 %
Monte Carlo statistical error 0.3 K
refit factor 0.722 (-27.8 %), refitted |J| = 5.055e-04 Ha
E_FM-E_AFM per spin: true 4.200e-03 Ha, refitted 3.033e-03 Ha
|theta|: true 1.400e-03 Ha = 442 K, refitted 1.011e-03 Ha = 319 K
Tc/|theta| of the model = 0.722; mean field = 1
quantum MF factor S=1: 2.0; kB Tc = 2.800e-03 Ha = 884 K
ALL CHECKS PASSED
```
